\section{Scratch length and density from the lines they cut}

\subsection*{The problem}

Chatter during polishing leaves short straight scratches on a level of tungsten local interconnect. Two test arrays of parallel lines, with pitches $p_1=100$~nm and $p_2=200$~nm and each of area $A=1.0$~cm$^2$, have been polished under the same conditions. An inspection records every damage site, meaning a group of adjacent lines cut by one scratch, together with its multiplicity $k$, the number of lines cut there. A scratch that cuts no line leaves no record. Table~\ref{tab:data} gives the number $m_k$ of sites of each multiplicity. All these data are made for the exercise. Each pitch has an independent relative standard error $\epsilon_p=1$\,\%, and the area is taken to have none.

\begin{table}[h]
\centering
\caption{Numbers of damage sites by multiplicity. No site has more than five cuts.}
\label{tab:data}
\begin{tabular}{lccccc}
\hline
 & $m_1$ & $m_2$ & $m_3$ & $m_4$ & $m_5$ \\
\hline
Array 1 & 436 & 209 & 75 & 13 & 3 \\
Array 2 & 449 & 55 & 1 & 0 & 0 \\
\hline
\end{tabular}
\end{table}

We are to find the number $n$ of scratches per unit area, their mean length $\mu$ and the scratch length per unit area $\Lambda=n\mu$, each with its standard error. The model has three premises.

\begin{enumerate}
\item A scratch is a straight segment of zero width. It cuts a line when it crosses the centre line of that conductor.
\item The starting points of the scratches form a homogeneous Poisson process of density $n$. The angle $\theta$ between a scratch and the lines is uniform on $[0,\pi)$. The length $L$ has a distribution with mean $\mu$ and finite variance. Position, angle and length are independent of one another and from scratch to scratch, and their statistics are the same on both arrays.
\item Each array is a window, a whole number of periods wide, in an unbounded pattern. A scratch belongs to the array if it starts in the window, and all its cuts are then counted. Sites made by different scratches are recorded separately.
\end{enumerate}

Angular brackets denote expectation values. The data enter through three sums, of which the first counts sites and the second counts cuts:
\begin{equation}
K=\sum_{k\ge1}m_k,\qquad C=\sum_{k\ge1}k\,m_k,\qquad S=\sum_{k\ge1}k^2m_k .
\label{eq:sums}
\end{equation}

\subsection*{Mean number of cuts}

Measure distance across the lines in units of the pitch $p$, so that the centre lines lie at the integers, and call the end with the smaller coordinate the start of the scratch. Up to a whole number of periods the scratch covers the interval from $v$ to $v+t$, where $v$ is uniform on $[0,1)$ and
\begin{equation}
t=\frac{L\sin\theta}{p}.
\end{equation}
The number of cuts is the number of integers in this interval, $N=\lfloor v+t\rfloor$. Write $t=j+f$ with $j$ an integer and $0\le f<1$. Then $N=j+1$ if $v\ge1-f$, which has probability $f$, and $N=j$ otherwise. The average over position is $j(1-f)+(j+1)f=t$. The average over direction gives, for a scratch of length $L$,
\begin{equation}
\langle N\rangle_L=\frac{1}{\pi}\int_0^\pi\frac{L\sin\theta}{p}\,d\theta=\frac{2L}{\pi p}.
\end{equation}
No restriction on $L/p$ was needed. The result is linear in $L$, so for a distribution of lengths only the mean enters:
\begin{equation}
\langle N\rangle=\frac{2\mu}{\pi p}.
\label{eq:mean}
\end{equation}

An array receives $nA$ scratches on average, so $\langle C\rangle=2n\mu A/(\pi p)$. Replacing the expected count by the observed one gives the first estimate,
\begin{equation}
\Lambda=\frac{\pi pC}{2A},
\label{eq:Lambda}
\end{equation}
which holds for any length distribution allowed by the premises. The same relation shows that expected cut totals cannot separate $n$ from $\mu$, however many pitches are used, because each depends on the product $n\mu$. The separation has to come from the way the cuts are grouped into sites.

\subsection*{Distribution of the multiplicity}

Let $(y)_+$ equal $y$ for $y>0$ and zero otherwise. For $k\ge1$ the event $N\ge k$ requires $v\ge k-t$. At fixed $t$ its probability is zero for $t\le k-1$, rises linearly, and is one for $t\ge k$; it therefore equals $(t-k+1)_+-(t-k)_+$. Define, for $x\ge0$,
\begin{equation}
G(x)=\langle (t-x)_+\rangle .
\end{equation}
Then $G(0)=\langle N\rangle$, and the probability of at least $k$ cuts is $G(k-1)-G(k)$. The probability $q$ that a scratch is recorded and the probability $P_k$ of $k$ cuts follow:
\begin{equation}
q=G(0)-G(1),\qquad P_k=G(k-1)-2G(k)+G(k+1).
\label{eq:Pk}
\end{equation}

To evaluate $G$ we need a length distribution. We assume the Rayleigh form, with an unknown scale $\sigma$:
\begin{equation}
\rho(L)=\frac{L}{\sigma^2}\,e^{-L^2/2\sigma^2},\qquad \mu=\sigma\sqrt{\frac{\pi}{2}} .
\label{eq:rayleigh}
\end{equation}
A vector with this length distribution and a uniform direction has the density $e^{-L^2/2\sigma^2}/(2\pi\sigma^2)$ in the plane, so its component across the lines is Gaussian with variance $\sigma^2$. With $s=\sigma/p$, the variable $t$ has the density $\sqrt{2/\pi}\,s^{-1}e^{-t^2/2s^2}$ for $t\ge0$. Integrating $t-x$ against it from $x$ to infinity gives
\begin{equation}
G(x)=s\sqrt{\frac{2}{\pi}}\,e^{-x^2/2s^2}-x\,\mathrm{erfc}\!\left(\frac{x}{s\sqrt2}\right).
\label{eq:G}
\end{equation}
At $x=0$ this is $s\sqrt{2/\pi}=2\mu/(\pi p)$, in agreement with Eq.~\eqref{eq:mean}. The probability of being recorded is
\begin{equation}
q(s)=s\sqrt{\frac{2}{\pi}}\left(1-e^{-1/2s^2}\right)+\mathrm{erfc}\!\left(\frac{1}{s\sqrt2}\right).
\label{eq:q}
\end{equation}

\subsection*{Inversion}

Since $\langle K\rangle=nAq$ and $\langle C\rangle=nA\,G(0)$, the density cancels from their ratio. We equate that ratio to the observed number of cuts per site, $R=C/K$:
\begin{equation}
R=\frac{s\sqrt{2/\pi}}{q(s)} .
\label{eq:R}
\end{equation}
Differentiation of Eq.~\eqref{eq:q} gives $dq/ds=\sqrt{2/\pi}\,(1-e^{-1/2s^2})$, so the logarithmic slope of the right side is
\begin{equation}
\gamma=\frac{d\ln R}{d\ln s}=1-\frac{s}{q}\frac{dq}{ds}=\frac{1}{q}\,\mathrm{erfc}\!\left(\frac{1}{s\sqrt2}\right).
\label{eq:gamma}
\end{equation}
Both terms of Eq.~\eqref{eq:q} are positive, and hence $0<\gamma<1$. The right side of Eq.~\eqref{eq:R} thus increases with $s$. It tends to one as $s\to0$, because $G(1)/G(0)\le e^{-1/2s^2}$, and it grows without bound as $s\to\infty$, because $q\le1$. Every observed $R>1$ therefore determines one value of $s$, and with it
\begin{equation}
\mu=\sqrt{\frac{\pi}{2}}\;p\,s,\qquad n=\frac{K}{A\,q(s)} .
\label{eq:est}
\end{equation}
The product of these two estimates reproduces Eq.~\eqref{eq:Lambda}.

\subsection*{Propagation of errors}

Position, angle and length together form a Poisson process, and the multiplicities divide its space into disjoint sets. The $m_k$ are therefore independent Poisson variables with means and variances $nAP_k$. The sums $C$ and $K$ are correlated, because they contain the same $m_k$. Estimating each variance by the observed count, we obtain from Eq.~\eqref{eq:sums}
\begin{equation}
\mathrm{Var}\,K=K,\qquad \mathrm{Var}\,C=S,\qquad \mathrm{Cov}(C,K)=C .
\end{equation}
From here on we work to first order in the fluctuations and write $\epsilon$ for a relative standard error. The variances of $\ln K$ and $\ln C$ are $1/K$ and $S/C^2$, and their covariance is $C/(CK)=1/K$. For $\ln R=\ln C-\ln K$ this gives
\begin{equation}
\epsilon_R^2=\frac{S}{C^2}-\frac1K,\qquad \mathrm{Cov}(\ln R,\ln K)=\frac1K-\frac1K=0 .
\end{equation}
The three quantities $K$, $R$ and $p$ thus carry uncorrelated errors.

By Eq.~\eqref{eq:gamma}, a change in $R$ produces $\delta\ln s=\delta\ln R/\gamma$ and $\delta\ln q=(1-\gamma)\,\delta\ln s$. Equation~\eqref{eq:est} then yields
\begin{equation}
\delta\ln\mu=\frac{\delta\ln R}{\gamma}+\delta\ln p,\qquad
\delta\ln n=\delta\ln K-\frac{1-\gamma}{\gamma}\,\delta\ln R .
\end{equation}
Squaring and averaging, we find
\begin{equation}
\epsilon_\mu^2=\frac{\epsilon_R^2}{\gamma^2}+\epsilon_p^2,\qquad
\epsilon_n^2=\frac1K+\left(\frac{1-\gamma}{\gamma}\right)^2\epsilon_R^2 ,
\label{eq:errors}
\end{equation}
and the average of the product gives
\begin{equation}
\mathrm{Cov}(\ln n,\ln\mu)=-\frac{1-\gamma}{\gamma^2}\,\epsilon_R^2 .
\label{eq:cov}
\end{equation}
The covariance is negative because an overestimate of $R$ lengthens the inferred scratches and so reduces the number inferred to have gone unrecorded. In the error of $\Lambda=n\mu$ the slope $\gamma$ cancels:
\begin{equation}
\epsilon_\Lambda^2=\epsilon_n^2+\epsilon_\mu^2+2\,\mathrm{Cov}(\ln n,\ln\mu)=\frac{S}{C^2}+\epsilon_p^2 .
\label{eq:errLambda}
\end{equation}
The same expression follows directly from Eq.~\eqref{eq:Lambda}, so this error, like $\Lambda$ itself, does not depend on the Rayleigh assumption. Its counting part is $\sqrt S/C$, or 4.1\,\% for array 1. Treating the cuts as independent events would give the smaller value $1/\sqrt C$, or 3.0\,\%; the difference arises because one scratch can supply several cuts.

\subsection*{Results}

Table~\ref{tab:results} lists the solution for each array separately.

\begin{table}[h]
\centering
\caption{Inferred parameters with standard errors. The values of $\mu$ and $n$ are those of the assumed Rayleigh model.}
\label{tab:results}
\begin{tabular}{lcc}
\hline
 & Array 1 & Array 2 \\
\hline
Sites $K$ & 736 & 505 \\
Cuts $C$ & 1146 & 562 \\
$S$ & 2230 & 678 \\
$R$ & 1.557 & 1.113 \\
$\epsilon_R$ (\%) & 1.8 & 1.3 \\
$s$ & 1.427 & 0.738 \\
$q$ & 0.731 & 0.529 \\
$\gamma$ & 0.661 & 0.332 \\
$\Lambda$ (mm/cm$^2$) & $0.180\pm0.008$ & $0.177\pm0.008$ \\
$\mu$ (nm) & $179\pm5$ & $185\pm7$ \\
$n$ (cm$^{-2}$) & $1006\pm38$ & $954\pm49$ \\
Correlation of $n$ and $\mu$ & $-0.23$ & $-0.49$ \\
\hline
\end{tabular}
\end{table}

The two arrays are independent, so the standard error of a difference is the root of the sum of the two variances. In that unit the estimates of $\Lambda$, $\mu$ and $n$ differ by 0.31, 0.67 and 0.83, each less than one. The agreement in $\Lambda$ checks the $1/p$ dependence of Eq.~\eqref{eq:mean} without reference to the length distribution. According to the model, 27\,\% of the scratches go unrecorded on array 1 and 47\,\% on array 2. Array 2 gives $R$ with the smaller relative error but $\mu$ with the larger one, because its amplification factor $1/\gamma$ is 3.0, against 1.5 for array 1.

The inversion used the two sums $K$ and $C$, which leaves the shape of the histogram as a further check. For array 1, Eqs.~\eqref{eq:Pk} and \eqref{eq:G} give the expected counts $nAP_k=431.0$, $218.4$, $70.2$, $14.3$ and $1.8$ for $k=1$ to $5$. Every observed count lies within two Poisson standard deviations, $2\sqrt{nAP_k}$, of its expected value.

\subsection*{Dependence on the premises}

Suppose that all scratches have one length $L=\lambda p$, in place of the distribution \eqref{eq:rayleigh}. Averaging $(\lambda\sin\theta-x)_+$ over direction gives, for $x<\lambda$,
\begin{equation}
G(x)=\frac{2}{\pi}\left[\sqrt{\lambda^2-x^2}-x\arccos\frac{x}{\lambda}\right].
\label{eq:single}
\end{equation}
For array 1 the condition $R=G(0)/[G(0)-G(1)]$ is then solved by $\lambda=2.06$, which means $L=206$~nm and $n=874$~cm$^{-2}$. The product is the same $\Lambda$ as before, as Eq.~\eqref{eq:Lambda} requires, but the length has moved by 5.1 of its standard errors. The histogram decides between the two models. With $\lambda<3$ we have $v+t<4$, so no scratch could cut more than three lines, whereas array 1 has 16 sites with four or five cuts. The single length is excluded.

Suppose next that a line of width $w$ counts as cut when the scratch spans its whole width. Its centre must then lie in the interval covered by the scratch, shortened by $w/2$ at each end. With $\omega=w/p$ this replaces $t$ by $(t-\omega)_+$ and leaves the offset uniform. Hence $G(x)$ is replaced by $G(x+\omega)$, and
\begin{equation}
\langle N\rangle=G(\omega),\qquad R=\frac{G(\omega)}{G(\omega)-G(\omega+1)},\qquad n=\frac{C}{A\,G(\omega)} .
\label{eq:width}
\end{equation}
The mean length no longer fixes the mean number of cuts. For an assumed width $w=50$~nm on array 1 and the same mean length of 179~nm, Eq.~\eqref{eq:G} gives $\langle N\rangle=0.708$ and Eq.~\eqref{eq:single} gives $0.684$, while the centre-line criterion gives $1.14$ for both.

Solving Eq.~\eqref{eq:width} with the Rayleigh form and the counts of array 1 yields $\mu=201$~nm and $n=1366$~cm$^{-2}$, so that $\Lambda=0.274$~mm/cm$^2$. All three shifts exceed the standard errors in Table~\ref{tab:results}. Those errors are thus conditional on the model: the value of $\Lambda$ rests on the three premises, including the centre-line criterion, and its division into $n$ and $\mu$ rests in addition on the assumed length distribution.